# Apparent Surface Charge and Conductor-Like Scaling for Each Multipole: a program that tests the result

```python
"""Apparent surface charge of a cavity in a dielectric.

Result under test: the surface charge sigma obeys
    [2 pi (eps+1)/(eps-1) - K'] sigma = d(phi_solute)/dn,
and on a sphere its multipole l equals the conductor value times
    f_l = (eps-1)/(eps + x_l),   x_l = l/(l+1).
Symbols: eps = permittivity outside (1 inside), n = outward normal,
S = single-layer operator, D = double-layer operator, K' = adjoint of D.
For any cavity an eigenvalue d of D gives x = (2 pi + d)/(2 pi - d).
Surfaces are spheroids s = (a ux, a uy, c uz) with u on the unit sphere.
Densities are stored per solid angle of u: q = sigma dS/dOmega.
Lengths in angstrom, charges in e; energies become eV through COULOMB.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

PI = np.pi
COULOMB = const.e / (4 * PI * const.epsilon_0) * 1e10   # eV angstrom
HARTREE = const.physical_constants["Hartree energy in eV"][0]


def scaling(eps, x):
    return (eps - 1) / (eps + x)


def radial_potential(l, eps, r_source):
    """Finite-volume solution of Poisson's equation for a shell source.

    Cavity radius 1, grid uniform in ln r, dielectric step on a cell face.
    Returns the potential at the source and the source radius used.
    """
    half, h = 2500, 1e-3
    t = (np.arange(-half, half) + 0.5) * h
    r = np.exp(t)
    perm = np.where(t < 0, 1.0, eps)
    face = np.exp(np.arange(-half + 1, half) * h)
    g = face * 2 * perm[:-1] * perm[1:] / (perm[:-1] + perm[1:]) / h
    diag = -l * (l + 1) * perm * r * h
    diag[:-1] -= g
    diag[1:] -= g
    diag[0] -= np.exp(-half * h) * l * np.exp(-l * h / 2)
    diag[-1] -= eps * np.exp(half * h) * (l + 1) * np.exp(-(l + 1) * h / 2)
    band = np.zeros((3, 2 * half))
    band[0, 1:], band[1], band[2, :-1] = g, diag, g
    k = int(np.argmin(abs(r - r_source)))
    rhs = np.zeros(2 * half)
    rhs[k] = -4 * PI
    return solve_banded((1, 1), band, rhs)[k], r[k]


def radial_factor(l, eps):
    """Reaction potential divided by that of a grounded conductor."""
    with_medium, r0 = radial_potential(l, eps, 0.6)
    vacuum, _ = radial_potential(l, 1.0, 0.6)
    return -(with_medium - vacuum) * (2 * l + 1) / (4 * PI * r0**(2 * l))


class Cavity:
    """Axially symmetric boundary operators by quadrature about each node."""

    def __init__(self, a, c, n=40, n_theta=64, n_phi=128):
        self.z, self.w = leggauss(n)
        axes = np.array([a, a, c])
        det = a * a * c
        rho = np.sqrt(1 - self.z**2)
        u = np.stack([rho, 0 * rho, self.z], axis=1)
        self.points = axes * u
        self.normal = det * u / axes          # n times dS/dOmega
        x, wx = leggauss(n_theta)
        theta = PI * (x + 1) / 2
        phi = 2 * PI * np.arange(n_phi) / n_phi
        th, ph = [v.ravel() for v in np.meshgrid(theta, phi, indexing="ij")]
        weight = np.repeat(wx * PI / 2 * np.sin(theta), n_phi) * 2 * PI / n_phi
        single, double, adjoint = [], [], []
        for i in range(n):
            e1 = np.array([self.z[i], 0.0, -rho[i]])
            e2 = np.array([0.0, 1.0, 0.0])
            v = (np.outer(np.cos(th), u[i])
                 + np.outer(np.sin(th) * np.cos(ph), e1)
                 + np.outer(np.sin(th) * np.sin(ph), e2))
            diff = self.points[i] - axes * v
            dist = np.sqrt((diff**2).sum(axis=1))
            basis = legvander(v[:, 2], n - 1)
            source_n = det * v / axes
            single.append((weight / dist) @ basis)
            double.append((weight * (source_n * diff).sum(axis=1)
                           / dist**3) @ basis)
            adjoint.append((-weight * (diff @ self.normal[i])
                            / dist**3) @ basis)
        to_coeff = np.linalg.inv(legvander(self.z, n - 1))
        self.S = np.array(single) @ to_coeff
        self.D = np.array(double) @ to_coeff
        self.K = np.array(adjoint) @ to_coeff
        self.one = np.eye(n)

    def solute(self, charges):
        """Potential and scaled normal derivative of axial point charges."""
        phi, flux = 0.0, 0.0
        for q, z in charges:
            d = self.points - np.array([0.0, 0.0, z])
            r = np.sqrt((d**2).sum(axis=1))
            phi = phi + q / r
            flux = flux - q * (self.normal * d).sum(axis=1) / r**3
        return phi, flux

    def flux_form(self, eps, flux):
        lam = 2 * PI * (eps + 1) / (eps - 1)
        return np.linalg.solve(lam * self.one - self.K, flux)

    def potential_form(self, eps, phi):
        lam = 2 * PI * (eps + 1) / (eps - 1)
        rhs = -(2 * PI * self.one - self.D) @ phi
        return np.linalg.solve((lam * self.one - self.D) @ self.S, rhs)

    def conductor(self, phi):
        return np.linalg.solve(self.S, -phi)

    def total(self, density):
        return 2 * PI * self.w @ density

    def energy(self, charges, density):
        phi, _ = self.solute(charges)
        return 0.5 * COULOMB * self.total(density * phi)


def close(a, b, tol):
    return np.max(np.abs(np.asarray(a) - b)) <= tol * np.max(np.abs(b))


R = 3.0
EPS = (4.0, 80.0)
SOLUTES = {"A": [(1.0, 1.5)], "B": [(1.0, 1.5), (-1.0, -0.5)]}
sphere = Cavity(R, R)
print(f"Coulomb constant {COULOMB:.4f} eV angstrom")
print(f"hartree {HARTREE:.4f} eV; sphere radius {R:.1f} angstrom")
for name, charges in SOLUTES.items():
    text = ", ".join(f"{q:+.0f} e at {z:+.1f}" for q, z in charges)
    print(f"solute {name}: {text} angstrom on the axis")

# Sphere: operator eigenvalues and the response of each multipole.
print("l, S (angstrom), D/(2 pi), x_l, x from radial Poisson (eps=4)")
for l in range(9):
    p = legvander(sphere.z, l)[:, l]
    norm = sphere.w @ p**2
    s_val = R**2 * (sphere.w * p) @ (sphere.S @ p) / norm
    d_val = (sphere.w * p) @ (sphere.D @ p) / norm
    assert close(R**2 * sphere.S @ p, 4 * PI * R / (2 * l + 1) * p, 1e-8)
    assert close(sphere.D @ p, -2 * PI / (2 * l + 1) * p, 1e-8)
    assert close(sphere.K @ p, -2 * PI / (2 * l + 1) * p, 1e-8)
    for eps in EPS:
        # an exterior multipole potential falls as r^-(l+1)
        q = sphere.flux_form(eps, -(l + 1) * R * p)
        assert close(q, scaling(eps, l / (l + 1)) * sphere.conductor(p), 1e-7)
    if l < 5:
        for eps in EPS:
            f_radial = radial_factor(l, eps)
            assert abs(f_radial / scaling(eps, l / (l + 1)) - 1) < 1e-4
        x_radial = (EPS[0] - 1) / radial_factor(l, EPS[0]) - EPS[0]
        x_surface = (2 * PI + d_val) / (2 * PI - d_val)
        print(f"{l}  {s_val:.4f}  {d_val / (2 * PI):.4f}  "
              f"{abs(x_surface):.4f}  {abs(x_radial):.4f}")

print("eps, l, f_l, error of x=0 (%), error of x=1/2 (%)")
for eps in EPS:
    for l in range(5):
        f = scaling(eps, l / (l + 1))
        errors = [100 * (scaling(eps, x) / f - 1) for x in (0.0, 0.5)]
        print(f"{eps:.0f}  {l}  {f:.5f}  {errors[0]:.3f}  {errors[1]:.3f}")

# Worked example: multipole sums against the surface-charge solution.
orders = np.arange(61)
for name, charges in SOLUTES.items():
    moment = sum(q * z**orders for q, z in charges)
    cond_terms = -0.5 * COULOMB * moment**2 / R**(2.0 * orders + 1)
    phi, flux = sphere.solute(charges)
    g_cond = sphere.energy(charges, sphere.conductor(phi))
    assert close(cond_terms.sum(), g_cond, 1e-7)
    if len(charges) == 1:
        q0, z0 = charges[0]
        image = -0.5 * COULOMB * q0**2 * R / (R**2 - z0**2)
        assert close(g_cond, image, 1e-7)
    print(f"{name}: conductor energy {g_cond:.4f} eV")
    for eps in EPS:
        terms = scaling(eps, orders / (orders + 1)) * cond_terms
        density = sphere.flux_form(eps, flux)
        g = sphere.energy(charges, density)
        assert close(terms.sum(), g, 1e-7)
        charge = sum(q for q, _ in charges)
        assert abs(sphere.total(density) + (1 - 1 / eps) * charge) < 1e-7
        g0, gh = scaling(eps, 0.0) * g_cond, scaling(eps, 0.5) * g_cond
        assert 0 <= g0 / g - 1 < 1 / eps
        assert abs(gh / g - 1) <= 1 / (2 * eps + 1)
        x_eff = (eps - 1) * g_cond / g - eps
        print(f"{name} eps={eps:.0f}: G {g:.4f} eV = {g / HARTREE:.5f} hartree")
        print(f"  x=0: {g0:.4f} eV, x=1/2: {gh:.4f} eV, "
              f"effective x {x_eff:.4f}")
        print(f"  errors: x=0 {100 * (g0 / g - 1):.3f} %, "
              f"x=1/2 {100 * (gh / g - 1):.3f} %")
        if eps == EPS[0]:
            listed = ", ".join(f"{abs(v):.4f}" for v in terms[:5])
            print(f"  -G_l for l=0..4: {listed} eV")
        if charge != 0:
            half_charge = scaling(eps, 0.5) * sphere.total(
                sphere.conductor(phi))
            print(f"  induced charge {sphere.total(density):.4f} e, "
                  f"x=1/2 gives {half_charge:.4f} e")

# Oblate cavity: general identities and the limits of the sphere's rule.
a_axis, c_axis = 3.0, 1.5
flat = Cavity(a_axis, c_axis)
L_axis = 0.5 * a_axis**2 * c_axis * quad(
    lambda s: 1 / ((s + a_axis**2) * (s + c_axis**2)**1.5), 0, np.inf)[0]
d_axis = (flat.w * flat.z) @ (flat.D @ flat.z) / (flat.w @ flat.z**2)
assert close(flat.D @ flat.z, -2 * PI * (1 - 2 * L_axis) * flat.z, 1e-7)
x_axis = (2 * PI + d_axis) / (2 * PI - d_axis)
assert close(x_axis, L_axis / (1 - L_axis), 1e-7) and x_axis > 1
print(f"oblate semi-axes {a_axis:.1f}, {a_axis:.1f}, {c_axis:.1f} angstrom")
print(f"  L {L_axis:.4f}, D/(2 pi) {d_axis / (2 * PI):.4f}, x {x_axis:.4f}")

# A charged solute tests the identities on even and odd modes together.
ion = [(1.0, 0.5)]
phi, flux = flat.solute(ion)
assert close(flat.S @ flux, -(2 * PI * flat.one - flat.D) @ phi, 1e-4)
for eps in EPS:
    q_flux = flat.flux_form(eps, flux)
    q_pot = flat.potential_form(eps, phi)
    assert close(flat.D @ (flat.S @ q_flux), flat.S @ (flat.K @ q_flux), 1e-5)
    assert close(flat.energy(ion, q_flux), flat.energy(ion, q_pot), 1e-5)
    assert abs(flat.total(q_flux) + (1 - 1 / eps)) < 1e-5

pair = [(1.0, 0.5), (-1.0, -0.5)]
phi, flux = flat.solute(pair)
g_cond = flat.energy(pair, flat.conductor(phi))
modes = np.linalg.eigvals(flat.D).real
x_modes = (2 * PI + modes) / (2 * PI - modes)
print(f"  charges +1, -1 e at +0.5, -0.5 angstrom; "
      f"conductor {g_cond:.4f} eV")
for eps in EPS:
    g = flat.energy(pair, flat.flux_form(eps, flux))
    assert close(g, flat.energy(pair, flat.potential_form(eps, phi)), 1e-5)
    x_eff = (eps - 1) * g_cond / g - eps
    assert x_modes.min() - 1e-3 < x_eff < x_modes.max() + 1e-3
    gh = scaling(eps, 0.5) * g_cond
    print(f"  eps={eps:.0f}: G {g:.4f} eV, x=1/2 {gh:.4f} eV, "
          f"effective x {x_eff:.3f}")
    print(f"    error of x=1/2 {100 * (gh / g - 1):.3f} %, "
          f"sphere bound {100 / (2 * eps + 1):.3f} %")

print("no test failed")
```

Output:

```
Coulomb constant 14.3996 eV angstrom
hartree 27.2114 eV; sphere radius 3.0 angstrom
solute A: +1 e at +1.5 angstrom on the axis
solute B: +1 e at +1.5, -1 e at -0.5 angstrom on the axis
l, S (angstrom), D/(2 pi), x_l, x from radial Poisson (eps=4)
0  37.6991  -1.0000  0.0000  0.0000
1  12.5664  -0.3333  0.5000  0.5000
2  7.5398  -0.2000  0.6667  0.6667
3  5.3856  -0.1429  0.7500  0.7500
4  4.1888  -0.1111  0.8000  0.8000
eps, l, f_l, error of x=0 (%), error of x=1/2 (%)
4  0  0.75000  0.000  -11.111
4  1  0.66667  12.500  0.000
4  2  0.64286  16.667  3.704
4  3  0.63158  18.750  5.556
4  4  0.62500  20.000  6.667
80  0  0.98750  0.000  -0.621
80  1  0.98137  0.625  0.000
80  2  0.97934  0.833  0.207
80  3  0.97833  0.938  0.311
80  4  0.97772  1.000  0.373
A: conductor energy -3.1999 eV
A eps=4: G -2.3279 eV = -0.08555 hartree
  x=0: -2.3999 eV, x=1/2: -2.1333 eV, effective x 0.1239
  errors: x=0 3.097 %, x=1/2 -8.358 %
  -G_l for l=0..4: 1.8000, 0.4000, 0.0964, 0.0237, 0.0059 eV
  induced charge -0.7500 e, x=1/2 gives -0.6667 e
A eps=80: G -3.1546 eV = -0.11593 hartree
  x=0: -3.1599 eV, x=1/2: -3.1403 eV, effective x 0.1362
  errors: x=0 0.170 %, x=1/2 -0.452 %
  induced charge -0.9875 e, x=1/2 gives -0.9814 e
B: conductor energy -1.2378 eV
B eps=4: G -0.8204 eV = -0.03015 hartree
  x=0: -0.9283 eV, x=1/2: -0.8252 eV, effective x 0.5261
  errors: x=0 13.153 %, x=1/2 0.581 %
  -G_l for l=0..4: 0.0000, 0.7111, 0.0762, 0.0255, 0.0057 eV
B eps=80: G -1.2143 eV = -0.04462 hartree
  x=0: -1.2223 eV, x=1/2: -1.2147 eV, effective x 0.5271
  errors: x=0 0.659 %, x=1/2 0.034 %
oblate semi-axes 3.0, 3.0, 1.5 angstrom
  L 0.5272, D/(2 pi) 0.0544, x 1.1151
  charges +1, -1 e at +0.5, -0.5 angstrom; conductor -1.5474 eV
  eps=4: G -0.9245 eV, x=1/2 -1.0316 eV, effective x 1.021
    error of x=1/2 11.586 %, sphere bound 11.111 %
  eps=80: G -1.5088 eV, x=1/2 -1.5186 eV, effective x 1.023
    error of x=1/2 0.650 %, sphere bound 0.621 %
no test failed
```
